# Exact and Mean-Field Currents Through Two Traps in Series

## Problem

An electron crosses an insulating film through two traps in series. Trap 1 is filled from the left electrode, trap 2 is emptied into the right electrode, and each trap holds at most one electron. The allowed moves are

- injection into trap 1, if it is empty, at rate $a$;
- a hop from trap 1 to trap 2, if trap 1 is full and trap 2 is empty, at rate $k$;
- extraction from trap 2, if it is full, at rate $b$.

There are no reverse moves, no moves that skip a trap, and no interaction between the electrons apart from exclusion. Rates and the electron current $J$ are measured in units of a common rate $\Gamma$, so the magnitude of the electric current is $e\Gamma J$.

**(a)** For $a=k=b=1$, show that the exact steady current is $J=2/5=0.400$.

**(b)** Show that the mean-field approximation, which replaces the average of a product of occupations by the product of the averages, gives $M=(3-\sqrt5)/2\approx0.382$.

**(c)** Derive the difference $J-M$ from the correlation between the two occupations.

**(d)** Find $J$ for general rates, and determine when mean field is too low, correct, or too high.

**(e)** Estimate the current per path for a 6.0 nm film with three equal gaps of 2.0 nm, a field of 1.0 MV/cm and a temperature of 300 K. The trap levels and the electrode Fermi levels lie 2.0 eV below the conduction band of the film at zero field. The tunnelling mass is 0.15 electron masses, and the common rate is $10^{10}\ \mathrm{s^{-1}}$ times a WKB factor for one gap. Then judge which neglected effects matter.

## Solution

### (a) The exact current

Let $n_1,n_2\in\{0,1\}$ be the occupations, and let $P_{n_1n_2}$ be the steady probability of a configuration. With unit rates the moves are

$$
00\to10,\quad 01\to11,\quad 10\to01,\quad 01\to00,\quad 11\to10 .
$$

Every configuration can be reached from every other: the sequence $00\to10\to01\to00$ joins three of them, and $01\to11\to10$ joins the fourth. A finite set of configurations connected in this way has one steady distribution.

In the steady state the probability flowing into each configuration equals the probability flowing out.

- Configuration 00 is entered from 01 and left by injection: $P_{01}=P_{00}$.
- Configuration 11 is entered from 01 and left by extraction: $P_{01}=P_{11}$.
- Configuration 01 is entered from 10. It is left in two ways, by injection and by extraction: $P_{10}=2P_{01}$.

The balance for 10 reads $P_{00}+P_{11}=P_{10}$ and follows from these three. Normalization gives

$$
1=P_{00}+P_{01}+P_{10}+P_{11}=(1+1+2+1)P_{01}=5P_{01},
$$

so that

$$
P_{00}=P_{01}=P_{11}=\tfrac15,\qquad P_{10}=\tfrac25 .
$$

The middle hop can occur only in configuration 10, and its rate there is 1. Hence

$$
J=P_{10}=\frac25=0.400 .
$$

The same current must pass the two electrode contacts. The mean occupations are

$$
\langle n_1\rangle=P_{10}+P_{11}=\tfrac35,\qquad
\langle n_2\rangle=P_{01}+P_{11}=\tfrac25 .
$$

Injection carries $1-\langle n_1\rangle=2/5$ and extraction carries $\langle n_2\rangle=2/5$, as required. A stochastic simulation of 300,000 moves, made directly from the exclusion rules, counted a current of 0.3985. About 100,000 electrons were extracted. Independent arrivals would then scatter by about $0.4/\sqrt{10^5}\approx0.0013$. Exclusion makes the arrivals more regular and reduces the variance of the count to 0.36 of the independent value, so the expected scatter is about 0.0008. The deviation of 0.0015 from 0.400 is thus about two standard errors.

### (b) The mean-field current

The exact equations for the mean occupations are

$$
\frac{d\langle n_1\rangle}{dt}=1-\langle n_1\rangle-\langle n_1(1-n_2)\rangle,
\qquad
\frac{d\langle n_2\rangle}{dt}=\langle n_1(1-n_2)\rangle-\langle n_2\rangle .
$$

They are not closed, because the hop contains $\langle n_1n_2\rangle$. Mean field closes them by setting $\langle n_1n_2\rangle=\langle n_1\rangle\langle n_2\rangle$. Write $\nu_1,\nu_2$ for the mean-field occupations. In the steady state the three currents are equal:

$$
M=1-\nu_1=\nu_1(1-\nu_2)=\nu_2 .
$$

The first and last equalities give $\nu_1=1-M$ and $\nu_2=M$. Inserting them in the hop gives

$$
M=(1-M)^2=1-2M+M^2
\quad\Longrightarrow\quad
M^2-3M+1=0,
$$

with roots $M=(3\pm\sqrt5)/2$. Since $M=\nu_2$ cannot exceed 1, the upper root is excluded, and

$$
M=\frac{3-\sqrt5}{2}=0.381966 .
$$

This steady state is stable against small disturbances. Linearizing the mean-field equations gives the matrix

$$
\begin{pmatrix}-(2-\nu_2)&\nu_1\\ 1-\nu_2&-(1+\nu_1)\end{pmatrix}.
$$

Its trace is negative. Its determinant is $(2-\nu_2)(1+\nu_1)-\nu_1(1-\nu_2)=2+\nu_1-\nu_2$, which is positive. Both eigenvalues therefore have negative real parts.

Relative to the exact current, the mean-field error is $0.381966/0.4-1=-4.5\,\%$.

### (c) The correlation behind the difference

Define the covariance

$$
C=\langle n_1n_2\rangle-\langle n_1\rangle\langle n_2\rangle .
$$

Both traps are full only in configuration 11, so $\langle n_1n_2\rangle=P_{11}=1/5$ and

$$
C=\frac15-\frac35\cdot\frac25=\frac5{25}-\frac6{25}=-\frac1{25}.
$$

The traps are full together less often than independent traps with the same mean occupations would be. This leaves more opportunities for the hop:

$$
\langle n_1(1-n_2)\rangle
=\langle n_1\rangle-\langle n_1n_2\rangle
=\langle n_1\rangle(1-\langle n_2\rangle)-C .
$$

The first term is $(3/5)(3/5)=0.36$, and $-C$ adds 0.04 to give 0.40.

The value 0.36 is not the mean-field current. It uses the exact occupations, for which the factorized hop would not balance injection and extraction. In mean field the occupations readjust until all three currents agree. To include this readjustment, use $\langle n_1\rangle=1-J$ and $\langle n_2\rangle=J$ in the exact hop:

$$
J=(1-J)^2-C,\qquad M=(1-M)^2 .
$$

Subtract the second equation from the first and factor the difference of squares:

$$
J-M=(1-J)^2-(1-M)^2-C=-(J-M)(2-J-M)-C .
$$

Moving the first term on the right to the left gives

$$
J-M=\frac{-C}{3-J-M}
=\frac{0.04}{3-0.4-0.381966}=0.01803 .
$$

The readjustment reduces the difference from 0.040 to 0.018.

### (d) General rates and the sign of the error

Write $w=P_{01}$. The balances for 00, 11 and 01 are now

$$
aP_{00}=bw,\qquad bP_{11}=aw,\qquad kP_{10}=(a+b)w .
$$

Therefore

$$
P_{00}=\frac ba w,\qquad P_{11}=\frac ab w,\qquad P_{10}=\frac{a+b}{k}w .
$$

Normalization requires

$$
w\left[1+\frac ba+\frac ab+\frac{a+b}{k}\right]=1 .
$$

Multiplication by $abk$ gives

$$
w=\frac{abk}{k(a^2+ab+b^2)+ab(a+b)} .
$$

Since $J=kP_{10}=(a+b)w$,

$$
\boxed{J=\frac{abk(a+b)}{k(a^2+ab+b^2)+ab(a+b)}}
$$

For unit rates this is $2/(3+2)=2/5$.

The covariance follows from the same probabilities:

$$
\begin{aligned}
C&=P_{11}-(P_{10}+P_{11})(P_{01}+P_{11})\\
&=P_{11}(1-P_{10}-P_{01}-P_{11})-P_{10}P_{01}\\
&=P_{11}P_{00}-P_{10}P_{01}
=w^2\left(1-\frac{a+b}{k}\right).
\end{aligned}
$$

It is negative for $k<a+b$, zero for $k=a+b$ and positive for $k>a+b$. A slow hop makes configuration 10 long-lived, and in 10 the occupations are opposite. A fast hop removes that configuration and leaves more weight in 00 and 11, where they are equal.

It remains to connect the sign of $C$ with the error in the current. The contacts give $\langle n_1\rangle=1-J/a$ and $\langle n_2\rangle=J/b$. Define

$$
g(x)=x-k\left(1-\frac xa\right)\left(1-\frac xb\right).
$$

The exact hop then says $g(J)=-kC$, while mean field says $g(M)=0$. Occupations between 0 and 1 require $0\le x\le\min(a,b)$. In this interval

$$
g'(x)=1+\frac ka\left(1-\frac xb\right)+\frac kb\left(1-\frac xa\right)>0 .
$$

Moreover $g(0)=-k<0$ and $g(\min(a,b))=\min(a,b)>0$, so there is one physical mean-field current. Because $g$ increases, $J-M$ has the sign of $-C$. Within this two-trap model:

- mean field is too low for $k<a+b$;
- it gives the correct current for $k=a+b$;
- it is too high for $k>a+b$.

With $a=b=1$ the exact current is $J=2k/(3k+2)$. At $k=2$ both methods give 0.500. At $k=3$ the exact value is $6/11=0.5455$. The mean-field equation $3(1-M)^2=M$ gives $M=(7-\sqrt{13})/6=0.5657$, which is too high.

The limit $k\to\infty$ shows the failure more strongly. The exact current tends to $2/3$, whereas $(1-M)^2=M/k$ forces $M\to1$. In this limit 10 has vanishing probability and 00, 01 and 11 each have probability $1/3$. Injection is blocked in 11, hence $J=2/3$. Mean field instead sends $\nu_1$ to 0 and $\nu_2$ to 1, and so misses the electron that waits in trap 1 behind a full trap 2.

In the opposite limit, $k\to0$, both currents tend to $k$. Trap 1 is then almost always full and trap 2 almost always empty, so there is little fluctuation to correlate.

### (e) A film with HfO₂-like parameters

**The common rate.** In atomic units, let $m$ be the tunnelling mass, $\varphi$ the barrier at the start of a gap, $F$ the force on the electron and $d$ the gap length. The WKB exponent for the tunnelling probability is

$$
S=2\int_0^d\sqrt{2m(\varphi-Fx)}\,dx
=\frac{4\sqrt{2m}}{3F}\left[\varphi^{3/2}-(\varphi-Fd)^{3/2}\right].
$$

The factor 2 appears because the probability is the square of the amplitude. The integral follows from the substitution $y=\varphi-Fx$, $dx=-dy/F$.

A field of 1.0 MV/cm lowers the electron energy by 0.1 eV per nm, or 0.200 eV per gap. The barrier therefore falls from 2.0 to 1.8 eV across a gap. On arrival the electron gives up 0.200 eV to the lattice or electrode, and the next gap again starts with a 2.0 eV barrier. The three exponents are thus equal. For injection this assumes that the electron starts at the Fermi level and loses energy on reaching the trap. Elastic injection, from electrode states 0.200 eV below the Fermi level, would meet a barrier falling from 2.2 to 2.0 eV. With the same prefactor its rate would be $a=0.57$, and the general formula would give $J=0.32$. Equal prefactors for electrode and trap moves are a further choice of the model.

In practical units $\sqrt{2m_e\cdot1\,\mathrm{eV}}/\hbar=5.123\ \mathrm{nm^{-1}}$, so

$$
S=\frac43\,\frac{5.123\sqrt{0.15}}{0.1}\left(2.0^{3/2}-1.8^{3/2}\right)\approx10.94,
$$

$$
\Gamma=10^{10}e^{-S}\ \mathrm{s^{-1}}=1.78\times10^5\ \mathrm{s^{-1}} .
$$

**The current.** The exact chain gives

$$
I=e\Gamma J=(1.602\times10^{-19})(1.776\times10^5)(0.400)\ \mathrm A
=11.4\ \mathrm{fA}
$$

per path, and mean field gives 10.9 fA. For an assumed density of $10^{11}$ independent paths per cm², the exact current density is $1.1\times10^{-3}\ \mathrm{A/cm^2}$.

**Small corrections.** Each estimate below changes one feature and holds the other parameters fixed.

- *Reverse moves.* Detailed balance makes a reverse rate $e^{-0.200\,\mathrm{eV}/k_BT}$ times the forward one. This lowers $J$ to 0.3998 at 300 K and 0.3986 at 400 K.
- *Skipping a trap.* Such a move must tunnel through two gaps. With the same prefactor its rate is $3.2\times10^{-5}\Gamma$, and $J$ becomes 0.40003.
- *Direct tunnelling.* A zero-temperature WKB sum over free-electron electrode states, with a Fermi energy of 3.0 eV, gives $7.2\times10^{-6}\ \mathrm{A/cm^2}$. This is 0.6 % of the hopping current density. The sum keeps the transverse energy of the electron unchanged in the film and uses a parabolic band. Conserving transverse momentum instead, as the mass change from $m_e$ to $0.15\,m_e$ requires at an ideal interface, lowers the value to about $1\times10^{-6}\ \mathrm{A/cm^2}$. A two-band dispersion with a 5.7 eV gap raises the ratio to about 4 % (momentum conserved) or 24 % (energy kept). The ratio also scales inversely with the assumed prefactor and path density, so it is only an order-of-magnitude guide.
- *Thermal emission.* Suppose that an empty trap carries one positive charge. In atomic units the potential energy $-1/(\varepsilon r)-Fr$ of an escaping electron has its maximum $-2\sqrt{F/\varepsilon}$ at $r=1/\sqrt{\varepsilon F}$. With a high-frequency permittivity $\varepsilon=4$, the field therefore lowers the emission barrier by 0.379 eV. With an attempt rate of $10^{13}\ \mathrm{s^{-1}}$, this trap emits at about $4\times10^{-8}\ \mathrm{s^{-1}}$ at 400 K, far below $\Gamma$. A trap of the same depth that is neutral when empty lacks the Coulomb lowering and, with the same attempt rate, emits still more slowly.
- *Trapped charge.* There is on average one electron per path. With a permittivity of 20, the corresponding sheet charge has a field scale of 0.009 MV/cm, about 1 % of the applied field.

**Repulsion between the trapped electrons.** In atomic units the pair energy is $U=1/(\varepsilon d)$ when electrode images are omitted. Static screening, $\varepsilon=20$, gives 0.036 eV, which exceeds $k_BT=0.0259$ eV. Let $r=e^{-U/2k_BT}$ and share the energy equally between forward and reverse rates. Without the small reverse moves, the rate of $01\to11$ becomes $r$ and that of $11\to10$ becomes $1/r$. The balances are

$$
P_{00}=w,\qquad P_{11}=r^2w,\qquad P_{10}=(1+r)w,
$$

and normalization gives

$$
J=\frac{1+r}{3+r+r^2}.
$$

Setting this equal to $2/5$ gives $2r^2-3r+1=0$, with roots $r=1$ and $r=1/2$. Static screening happens to give $r\approx0.50$. The current, with reverse moves included, is therefore 0.3997, although $P_{11}$ falls from 0.200 to 0.066. Under this sharing rule the current is unchanged even though the occupation statistics change strongly.

If only the fast electronic screening acts, $\varepsilon=4$ and $U=0.180$ eV. Then $J=0.340$, close to the strong-repulsion limit $J\to1/3$ of the formula.

Electrode images weaken the repulsion. For ideal metal electrodes at both film surfaces, summing the images multiplies $U$ by about 0.55. The static value becomes 0.020 eV, which is below $k_BT$, and gives $J=0.405$. The fast-screening value becomes 0.099 eV and gives $J=0.362$.

All these values depend on the equal sharing of $U$, which detailed balance does not fix. Every forward move is still downhill by $0.200\ \mathrm{eV}-U$ or more. If downhill moves keep their rate (Miller–Abrahams rule), $U=0.036$ eV leaves $J=0.3998$ and $P_{11}=0.200$, and $U=0.180$ eV gives $J=0.385$. How much the repulsion matters therefore depends on how the rates vary with the energy released, which this model does not determine.

**Unequal rates.** If an empty trap accepts either spin, and the rates for one spin are equal, the total injection rate is $a=2$. The general formula gives $J=6/13=0.462$, which is 15 % above 0.400.

Position matters as well. Moving trap 1 by 0.1 nm to the right lengthens the first gap and shortens the second. If only the WKB factors change, the relative rates become $a=0.588$, $k=1.704$, $b=1$. The exact current is 0.376, and mean field gives 0.378. Here $k>a+b$, so mean field is slightly too high. Moving the trap 0.1 nm to the left interchanges the values of $a$ and $k$. The exact current is then 0.343 and the mean-field value 0.323. With the WKB factors alone, these displacements change the exact current by $-6\,\%$ and $-14\,\%$, more than the 4.5 % mean-field error at unit rates. A displacement also changes the energy released in the first two gaps by $\pm0.010$ eV. If this energy is shared equally between forward and reverse rates, as was done for the repulsion, the right shift gives $a=0.713$, $k=1.405$, $J=0.395$ and a mean-field value of 0.389, which is too low, and the left shift gives $J=0.371$. Both the size of the change and the sign of the mean-field error thus depend on the rate law.

**Comparison with a real gate stack.** The barrier, mass and permittivities are rough values for HfO₂, and the field is one quarter of a rough breakdown field of 4 MV/cm. The 6.0 nm film is thick compared with the high-k layer of an advanced logic transistor. The rate prefactor and path density are assumed, and the current density is proportional to each: a tenfold error in either changes it tenfold. A silicon gate stack usually also contains a thin interfacial oxide, which is absent here and can make injection slower than the other moves. If it reduced $a$ to 0.1 with $k=b=1$, the general formula would give $J=0.11/1.22=0.090$ instead of 0.400. Among the changes estimated here, such a slow injection alters the value 0.400 most, while the absolute current also rests on the uncertain prefactor and on the WKB factor. That factor assumes a parabolic band 2 eV into the gap; the same mass in a two-band dispersion with a 5.7 eV gap gives $S\approx8.9$ and about 85 fA per path instead of 11.4 fA. The numerical output below lists the inputs and most of the separate estimates.

## Values computed for the example and the checks

```
UNIT-RATE CHAIN (currents in units of the common rate)
P00, P01, P10, P11: 0.200, 0.200, 0.400, 0.200
mean occupations n1, n2: 0.600, 0.400
exact current: 0.400000
mean-field current: 0.381966
stochastic count current: 0.3985
covariance C: -0.040000
factorized hop at exact occupations: 0.360000
exact minus mean field: 0.018034
mean-field relative error: -4.51 %
a=b=1, k=2: exact 0.500000, mean field 0.500000
a=b=1, k=3: exact 0.545455, mean field 0.565741
ROUGH HfO2-LIKE INPUTS
gap, film thickness: 2.0, 6.0 nm
field: 1.0 MV/cm; bias: 0.60 V
trap depth and barrier: 2.0 eV
tunnelling mass: 0.15 electron masses
effective rate prefactor: 1.0e+10 s^-1
temperatures: 300, 400 K
path density: 1.0e+11 cm^-2
relative permittivities: 20, 4
electrode Fermi energy: 3.0 eV
DEVICE RESULTS
WKB exponent for one gap: 10.939
common rate: 1.776e+05 s^-1
exact current per path: 11.38 fA
mean-field current per path: 10.87 fA
exact hopping current density: 1.138e-03 A/cm2
NEGLECTED EFFECTS (J in units of the common rate)
energy drop per gap: 0.200 eV
J with reverse hops, 300 K: 0.399790
J with reverse hops, 400 K: 0.398552
pair energy, static screening: 0.0360 eV
J and P11, static screening: 0.3997, 0.0663
pair energy, fast screening: 0.1800 eV
J and P11, fast screening: 0.3398, 0.0003
skip rate / common rate: 3.21e-05; J: 0.400026
J with two spin choices at injection: 0.4615
trap-1 displacement: 0.1 nm
right shift, relative a,k,b: 0.588, 1.704, 1.000
right shift, exact and mean-field J: 0.3761, 0.3780
left shift, relative a,k,b: 1.704, 0.588, 1.000
left shift, exact and mean-field J: 0.3426, 0.3227
direct tunnelling density: 7.206e-06 A/cm2
direct / hopping density: 6.33e-03
thermal-emission attempt rate: 1.0e+13 s^-1
field lowering of emission barrier: 0.379 eV
thermal emission at 400 K: 3.82e-08 s^-1
trapped-charge field scale: 0.0090 MV/cm
rough breakdown field: 4.0 MV/cm
applied / breakdown field: 0.25
```
